# Core-valence partition of the GW correction and what pseudopotentials replace: a program that tests the result

```python
# Core-valence partition of Sigma - vxc in G0W0, tested on Ga+ (LDA, nonrelativistic).
# Result: Sigma - vxc[nc+nv] = (Sigma_v - vxc[nv]) + (Sx_c - dv) + S_cG + S_cP,
#   dv = vxc[nc+nv]-vxc[nv], Sx_c = Fock exchange with core orbitals,
#   S_cG = correlation from core poles of G, S_cP = iG_v(W-W_v), W = W_v + W_v P_c W.
# Pseudopotential GW keeps dv (frozen in v_ion) instead of Sx_c+S_cG+S_cP:
#   E_AE - E_PP = Z[D + S_cG + S_cP + Pi], D = <Sx_c - dv>, Pi = pseudization term.
# Hartree atomic units inside; u(r) = r R(r); radial densities are 4 pi r^2 n(r).
import numpy as np
from math import factorial as fac, gamma
from numpy.polynomial import Polynomial as Poly
from scipy.constants import physical_constants as pc, e as q_e
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from pyscf import gto, dft, ao2mo
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
PM = pc['Bohr radius'][0]*1e12
ZN = 31
names = ['1s', '2s', '2p', '3s', '3p', '3d', '4s', '4p']
L = {s: 'spd'.index(s[1]) for s in names}
occ = names[:7]
cores = {'[Ar]3d10': names[:6], '[Ar]': names[:5], '[Ne]': names[:3]}

# ---------- radial tools on a logarithmic grid ----------
x = np.linspace(np.log(1e-8), np.log(45.0), 4001)
h = x[1]-x[0]
r = np.exp(x)
def integ(f): return h*np.sum(f*r)
def cum(g):
    c = np.concatenate(([0.0], np.cumsum(0.5*h*(g[1:]+g[:-1]))))
    d = np.gradient(g, h)
    return c - h*h/12*(d-d[0])
def yk(k, f): return cum(f*r**(k+1))/r**(k+1) + r**k*cum((f/r**k)[::-1])[::-1]
def lda(nrad):
    o = libxc.eval_xc('lda,vwn', nrad/(4*np.pi*r*r), spin=0, deriv=2)
    return o[0], np.ravel(o[1][0]), np.ravel(o[2][0])
def vxc(nrad): return lda(nrad)[1]
def threej2(a, b, c):
    J = a+b+c
    g = J//2
    return (fac(J-2*a)*fac(J-2*b)*fac(J-2*c)/fac(J+1)
            * (fac(g)/(fac(g-a)*fac(g-b)*fac(g-c)))**2)
def exch(u, n, shells):
    t = 0.0
    for c in shells:
        f = u[n]*u[c]
        for k in range(abs(L[n]-L[c]), L[n]+L[c]+1, 2):
            t -= (2*L[c]+1)*threej2(L[n], k, L[c])*integ(f*yk(k, f))
    return t
def dens(u, shells): return sum(2*(2*L[s]+1)*u[s]**2 for s in shells)
def static(u, n, core):
    val = [s for s in occ if s not in core]
    vv = vxc(dens(u, val))
    return (exch(u, n, core), integ(u[n]**2*(vxc(dens(u, occ))-vv)),
            exch(u, n, val), integ(u[n]**2*vv))

# ---------- three-dimensional Gaussian-basis atom ----------
bas = [b for b in gto.uncontract(gto.basis.load('def2-tzvp', 'Ga')) if b[0] < 3]
f_exp = [0.7, 2.8]
bas += [[3, [a, 1.0]] for a in f_exp]
mol = gto.M(atom='Ga 0 0 0', charge=1, basis={'Ga': bas}, verbose=0)
mf = dft.RKS(mol)
mf.xc = 'lda,vwn'
mf.conv_tol = 1e-10
mf._eri = mol.intor('int2e', aosym='s8')
mf.kernel()
assert mf.converged
keep = mf.mo_energy < 5000/EV
C, eps = mf.mo_coeff[:, keep], mf.mo_energy[keep]
first = dict(zip(names, [0, 1, 2, 5, 6, 9, 14, 15]))
nh = np.array([0.31, 0.52, 0.80]); nh /= np.linalg.norm(nh)
mo_line = mol.eval_gto('GTOval_sph', r[:, None]*nh) @ C[:, :18]
ug = {}
for s in names:
    cand = [r*mo_line[:, first[s]+m] for m in range(2*L[s]+1)]
    best = max(cand, key=lambda f: integ(f*f))
    ug[s] = best/np.sqrt(integ(best**2))
Kc = mf.get_k(mol, np.array([2*C[:, :m] @ C[:, :m].T for m in (14, 9)]))
err = 0.0
for K, core, states in ((Kc[0], '[Ar]3d10', ['4s', '4p']), (Kc[1], '[Ar]', ['3d', '4s', '4p'])):
    for n in states:
        c = C[:, first[n]]
        err = max(err, abs(-0.5*c @ K @ c - exch(ug, n, cores[core])))
assert err < 5e-6
V3 = mf._numint.nr_rks(mol, mf.grids, mf.xc, mf.make_rdm1())[2]
for n in ('4s', '4p'):
    c = C[:, first[n]]
    assert abs(c @ V3 @ c - integ(ug[n]**2*vxc(dens(ug, occ)))) < 1e-4
print(f"Slater formula vs exchange matrix, max dev = {err*EV:.1e} eV")

# ---------- radial all-electron LDA atom ----------
B, S, T = {}, {}, {}
for l, amax in ((0, 5e5), (1, 2e4), (2, 2e3)):
    a = 0.015*1.7**np.arange(int(np.log(amax/0.015)/np.log(1.7))+1)
    B[l] = (np.sqrt(2*(2*a)**(l+1.5)/gamma(l+1.5))*r[:, None]**(l+1)
            * np.exp(-a*r[:, None]**2))
    S[l] = (2*np.sqrt(np.outer(a, a))/np.add.outer(a, a))**(l+1.5)
    T[l] = (2*l+3)*np.outer(a, a)/np.add.outer(a, a)*S[l]
nin = dens(ug, occ)
for it in range(300):
    V = -ZN/r + yk(0, nin) + vxc(nin)
    u, e, tkin = {}, {}, {}
    for l in range(3):
        w, c = eigh(T[l] + B[l].T @ (B[l]*(V*r*h)[:, None]), S[l])
        for s in names:
            if L[s] == l:
                i = int(s[0])-l-1
                u[s], e[s], tkin[s] = B[l] @ c[:, i], w[i], c[:, i] @ T[l] @ c[:, i]
    res = integ(np.abs(dens(u, occ)-nin))
    if res < 1e-8: break
    nin = nin + 0.25*(dens(u, occ)-nin)
assert res < 1e-6
print("-- radial LDA Ga+ --")
print("KS levels " + ", ".join(f"{s} {e[s]*EV:.3f}" for s in names[3:]) + " eV")
Dr = {}
for cn, core in cores.items():
    for n in ('3d', '4s', '4p'):
        if n in core: continue
        sxc, dv, sxv, vv = static(u, n, core)
        Dr[cn, n] = sxc-dv
        print(f"core {cn} {n}: Sx_c {sxc*EV:.3f}, dv {dv*EV:.3f}, D {(sxc-dv)*EV:.3f} eV")
    print(f"core {cn}: D(4p)-D(4s) = {(Dr[cn,'4p']-Dr[cn,'4s'])*EV:.3f} eV")
core = cores['[Ar]3d10']
for n in ('4s', '4p'):
    print(f"Sx_c({n}) by shell: " + ", ".join(f"{c} {exch(u,n,[c])*EV:.3f}" for c in core) + " eV")
    sg = static(ug, n, core)
    assert abs(e[n]-eps[first[n]]) < 5e-3 and abs(sg[0]-sg[1]-Dr['[Ar]3d10', n]) < 2e-3

# ---------- meaning of the linearization ----------
nc, nv = dens(u, core), dens(u, ['4s'])
dv0 = vxc(nc+nv)-vxc(nv)
def Ecv(m): return integ((nc+m)*lda(nc+m)[0]) - integ(m*lda(m)[0])
lam = 0.02
Ep, E0, Em = Ecv((1+lam)*nv), Ecv(nv), Ecv((1-lam)*nv)
lin = integ(dv0*nv)
quad = 0.5*integ((lda(nc+nv)[2]-lda(nv)[2])*nv**2/(4*np.pi*r*r))
assert abs((Ep-Em)/(2*lam)/lin-1) < 1e-3
assert abs((Ep+Em-2*E0)/(2*lam**2)/quad-1) < 2e-3
print(f"E_cv along nv(1+lam): linear {lin*EV:.4f} (fd {(Ep-Em)/(2*lam)*EV:.4f}) eV")
print(f"  quadratic {quad*EV:.4f} (fd {(Ep+Em-2*E0)/(2*lam**2)*EV:.4f}) eV")
print(f"<4s|f[nv] nc|4s> = {integ(u['4s']**2*lda(nv)[2]*nc/(4*np.pi*r*r))*EV:.1f} eV")
nv1 = nv + u['4p']**2
for n in ('4s', '4p'):
    add = integ(u[n]**2*vxc(nc))
    assert abs(add) > abs(integ(u[n]**2*dv0))
    drift = integ(u[n]**2*(vxc(nc+nv1)-vxc(nv1)-dv0))
    print(f"{n}: <vxc[nc]> {add*EV:.3f} eV, drift of <dv> on adding a 4p electron (frozen orbitals) {drift*EV:.3f} eV")

# ---------- norm-conserving pseudization and unscreening ----------
ic = int(np.argmin(abs(r-110/PM)))
rc = r[ic]
def pseudize(n):
    l, w = L[n], u[n]*np.sign(u[n][ic])
    upp = 2*(V+l*(l+1)/(2*r*r)-e[n])*w
    p1 = -cum((upp*r)[::-1])[::-1][ic]/w[ic] - (l+1)/rc
    p2 = 2*(V[ic]-e[n]) - 2*(l+1)*p1/rc - p1**2
    p3 = 2*np.gradient(V, h)[ic]/rc + 2*(l+1)*(p1/rc**2-p2/rc) - 2*p1*p2
    mono = [Poly([0]*k+[1]) for k in (0, 2, 4, 6)]
    M = [[(m.deriv(d) if d else m)(rc) for m in mono] for d in range(4)]
    cf = np.linalg.solve(M, [np.log(w[ic]/rc**(l+1)), p1, p2, p3])
    base = Poly([cf[0], 0, cf[1], 0, cf[2], 0, cf[3]])
    bump = Poly([1, 0, -1/rc**2])**4
    ri = r[:ic+1]
    def make(c): return np.concatenate((ri**(l+1)*np.exp((base+c*bump)(ri)), w[ic+1:]))
    c = brentq(lambda c: integ(make(c)**2)-1, -40, 40, xtol=1e-13)
    p = base+c*bump
    d1, d2 = p.deriv(1)(ri), p.deriv(2)(ri)
    return make(c), np.concatenate((e[n]+(l+1)*d1/ri+0.5*(d2+d1**2), V[ic+1:]))
print(f"-- pseudo-atom, core [Ar]3d10, r_c = {rc*PM:.1f} pm --")
up, vscr = {}, {}
for n in ('4s', '4p'): up[n], vscr[n] = pseudize(n)
nps = dens(up, ['4s'])
hh = 0.01
rr = hh*np.arange(1, 3001)
Pi = {}
for n in ('4s', '4p'):
    l = L[n]
    efd = eigh_tridiagonal(1/hh**2+CubicSpline(x, vscr[n])(np.log(rr))+l*(l+1)/(2*rr**2),
                           -0.5/hh**2*np.ones(len(rr)-1), select='i', select_range=(0, 0))[0][0]
    assert abs(efd-e[n]) < 5e-4
    vion = vscr[n]-yk(0, nps)-vxc(nps)
    assert np.max(abs(vion-(-ZN/r+yk(0, nc)+dv0))[ic+1:]) < 1e-5
    lev_ae = tkin[n]+integ(u[n]**2*(-ZN/r+yk(0, nc+nv)))+exch(u, n, occ)
    tps = integ(0.5*(np.gradient(up[n], h)/r)**2+l*(l+1)/(2*r*r)*up[n]**2)
    sxp, vp = exch(up, n, ['4s']), integ(up[n]**2*vxc(nps))
    lev_pp = tps+integ(up[n]**2*(vion+yk(0, nps)))+sxp
    sxc, dv, sxv, vv = static(u, n, core)
    Pi[n] = (sxv-vv)-(sxp-vp)
    assert abs(lev_ae-lev_pp-(sxc-dv+Pi[n])) < 5e-4
    print(f"{n}: pseudo level (finite differences) {efd*EV:.3f} eV")
    print(f"{n}: AE Sx_v {sxv*EV:.3f}, vxc[nv] {vv*EV:.3f}; PP {sxp*EV:.3f}, {vp*EV:.3f}; Pi {Pi[n]*EV:.3f} eV")
    print(f"{n}: Fock level AE {lev_ae*EV:.3f}, PP {lev_pp*EV:.3f}, D+Pi {(sxc-dv+Pi[n])*EV:.3f} eV")
    print(f"{n}: <phi|vxc[nc+nps]-vxc[nps]|phi> = {integ(up[n]**2*(vxc(nc+nps)-vxc(nps)))*EV:.3f} eV")

# ---------- G0W0 with RPA poles, split into core and valence ----------
# The identities hold in any basis, but S_cG, S_cP and the QP levels are not converged here:
# functions up to l = 7 make S_cP clearly more negative and turn the small gap difference positive.
no, nm = 15, len(eps)
nvir = nm-no
g = ao2mo.incore.general(mf._eri, (C[:, :no], C[:, no:], C[:, :no+1], C),
                         compact=False).reshape(no*nvir, no+1, nm)
Kia = g[:, :no, no:].reshape(no*nvir, no*nvir)
gap = (eps[None, no:]-eps[:no, None]).ravel()
allt = np.arange(no*nvir)
ct, vt = allt[:14*nvir], allt[14*nvir:]
def rpa(idx):
    s = np.sqrt(gap[idx])
    w, z = np.linalg.eigh(s[:, None]*(4*Kia[np.ix_(idx, idx)]+np.diag(gap[idx]))*s)
    om = np.sqrt(w)
    xy = s[:, None]*z/np.sqrt(om)
    return om, {n: 2*(g[idx, first[n], :].T @ xy)**2 for n in ('4s', '4p')}
full, vonly = rpa(allt), rpa(vt)
sgn = np.where(np.arange(nm) < no, 1.0, -1.0)
mc, mv, ma = np.arange(14), np.arange(14, nm), np.arange(nm)
def sig(W, n, m, E):
    den = E-eps[m, None]+sgn[m, None]*W[0]
    return np.sum(W[1][n][m]/den), -np.sum(W[1][n][m]/den**2)
def wc(W, n, nu): return -W[1][n] @ (2*W[0][:, None]/(W[0][:, None]**2+nu**2))
mu = 0.5*(eps[14]+eps[15])
t = np.arange(np.log(1e-10), np.log(1e7), 0.25)
nu = np.exp(t)
for n in ('4s', '4p'):
    for W, m in ((full, mc), (full, mv), (vonly, mv)):
        a = (mu-eps[m])[:, None]
        num = -0.25/np.pi*np.sum(wc(W, n, nu)[m]*a/(a*a+nu**2)*nu)
        assert abs(num-sig(W, n, m, mu)[0]) < 1e-7
for fr in (0.0, 1.0):
    pinv = (gap**2+fr**2)/(4*gap)          # minus the inverse of P on each transition
    Av = Kia[np.ix_(vt, vt)]+np.diag(pinv[vt])
    Kcv = Kia[np.ix_(ct, vt)]
    b = np.hstack([g[:, first[n], :] for n in ('4s', '4p')])
    bt = b[ct]-Kcv @ np.linalg.solve(Av, b[vt])
    Ac = Kia[np.ix_(ct, ct)]-Kcv @ np.linalg.solve(Av, Kcv.T)+np.diag(pinv[ct])
    dW = -np.sum(bt*np.linalg.solve(Ac, bt), axis=0)
    pole = np.concatenate([(wc(full, n, np.array([fr]))-wc(vonly, n, np.array([fr])))[:, 0]
                           for n in ('4s', '4p')])
    assert np.max(abs(dW-pole)) < 1e-7
def solve_qp(W, n, m, st):
    E = eps[first[n]]
    for _ in range(40):
        s, d = sig(W, n, m, E)
        E -= (E-eps[first[n]]-st-s)/(1-d)
    assert abs(E-eps[first[n]]-st-sig(W, n, m, E)[0]) < 1e-10
    return E
print(f"-- G0W0: {mol.nao} AOs, {nvir} empty states below 5000 eV --")
print("added f exponents " + ", ".join(f"{a/(PM*1e-3)**2:.0f}" for a in f_exp) + " nm^-2")
print(f"lowest RPA pole: all-electron {full[0][0]*EV:.3f}, valence only {vonly[0][0]*EV:.3f} eV")
Ea, Ev = {}, {}
for n in ('4s', '4p'):
    sxc, dv, sxv, vv = static(ug, n, core)
    Ea[n] = solve_qp(full, n, ma, exch(ug, n, occ)-integ(ug[n]**2*vxc(dens(ug, occ))))
    Ev[n] = solve_qp(vonly, n, mv, sxv-vv)
    scg = sig(full, n, mc, Ev[n])[0]
    svv = sig(vonly, n, mv, Ev[n])[0]
    scp = sig(full, n, mv, Ev[n])[0]-svv
    Z = 1/(1-sig(full, n, ma, Ev[n])[1])
    pred = Z*(sxc-dv+scg+scp)
    assert abs(Ea[n]-Ev[n]-pred) < 0.03*abs(pred)+1e-6
    sh = {}
    for c in core:
        sh[c] = sig(full, n, np.arange(first[c], first[c]+2*L[c]+1), Ev[n])[0]
        assert 0 < sh[c] < 0.5*abs(exch(ug, n, [c]))
    print(f"{n}: eps {eps[first[n]]*EV:.3f}, Sx_v-vxc[nv] {(sxv-vv)*EV:.3f}, Sc_v {svv*EV:.3f} eV")
    print(f"{n}: Sx_c {sxc*EV:.3f}, dv {dv*EV:.3f}, D {(sxc-dv)*EV:.3f} eV")
    print(f"{n}: S_cG {scg*EV:.3f}, S_cP {scp*EV:.3f} eV, Z {Z:.3f}")
    print(f"{n}: S_cG/|Sx_c| by shell " + ", ".join(
        f"{c} {sh[c]/abs(exch(ug,n,[c])):.3f}" for c in core[2:]))
    print(f"{n}: E_AE {Ea[n]*EV:.3f}, E_val {Ev[n]*EV:.3f}, diff {(Ea[n]-Ev[n])*EV:.3f}, formula {pred*EV:.3f} eV")
ga, gv = Ea['4p']-Ea['4s'], Ev['4p']-Ev['4s']
print(f"QP 4s-4p gap: AE {ga*EV:.3f}, valence only {gv*EV:.3f}, diff {(ga-gv)*EV:.3f} eV")
dD = Dr['[Ar]3d10', '4p']-Dr['[Ar]3d10', '4s']
print(f"Pi(4p)-Pi(4s) = {(Pi['4p']-Pi['4s'])*EV:.3f} eV")
print(f"main: D(4p)-D(4s) = {dD*EV:.3f} eV = {dD*EV*q_e:.3e} J")
print(f"gap diff in this basis (sign not converged) = {(ga-gv)*EV:.3f} eV = {(ga-gv)*EV*q_e:.3e} J")
print("verified")
```

Output:

```
Slater formula vs exchange matrix, max dev = 7.4e-09 eV
-- radial LDA Ga+ --
KS levels 3s -150.985, 3p -105.899, 3d -28.366, 4s -16.356, 4p -9.323 eV
core [Ar]3d10 4s: Sx_c -3.481, dv -4.222, D 0.740 eV
core [Ar]3d10 4p: Sx_c -1.985, dv -2.378, D 0.393 eV
core [Ar]3d10: D(4p)-D(4s) = -0.347 eV
core [Ar] 3d: Sx_c -18.795, dv -10.624, D -8.171 eV
core [Ar] 4s: Sx_c -2.077, dv -1.270, D -0.807 eV
core [Ar] 4p: Sx_c -1.115, dv -0.731, D -0.385 eV
core [Ar]: D(4p)-D(4s) = 0.422 eV
core [Ne] 3d: Sx_c -5.114, dv -3.761, D -1.353 eV
core [Ne] 4s: Sx_c -0.686, dv -0.518, D -0.168 eV
core [Ne] 4p: Sx_c -0.360, dv -0.298, D -0.063 eV
core [Ne]: D(4p)-D(4s) = 0.106 eV
Sx_c(4s) by shell: 1s -0.156, 2s -0.232, 2p -0.297, 3s -0.587, 3p -0.803, 3d -1.404 eV
Sx_c(4p) by shell: 1s -0.063, 2s -0.046, 2p -0.251, 3s -0.152, 3p -0.603, 3d -0.870 eV
E_cv along nv(1+lam): linear -8.4433 (fd -8.4434) eV
  quadratic 0.8550 (fd 0.8551) eV
<4s|f[nv] nc|4s> = -51.1 eV
4s: <vxc[nc]> -9.677 eV, drift of <dv> on adding a 4p electron (frozen orbitals) 0.209 eV
4p: <vxc[nc]> -6.297 eV, drift of <dv> on adding a 4p electron (frozen orbitals) 0.139 eV
-- pseudo-atom, core [Ar]3d10, r_c = 110.2 pm --
4s: pseudo level (finite differences) -16.356 eV
4s: AE Sx_v -10.980, vxc[nv] -7.743; PP -10.956, -7.608; Pi 0.111 eV
4s: Fock level AE -18.853, PP -19.704, D+Pi 0.851 eV
4s: <phi|vxc[nc+nps]-vxc[nps]|phi> = -3.171 eV
4p: pseudo level (finite differences) -9.323 eV
4p: AE Sx_v -2.070, vxc[nv] -6.288; PP -2.119, -6.221; Pi 0.115 eV
4p: Fock level AE -4.712, PP -5.221, D+Pi 0.508 eV
4p: <phi|vxc[nc+nps]-vxc[nps]|phi> = -1.492 eV
-- G0W0: 107 AOs, 66 empty states below 5000 eV --
added f exponents 250, 1000 nm^-2
lowest RPA pole: all-electron 9.612, valence only 10.019 eV
4s: eps -16.360, Sx_v-vxc[nv] -3.233, Sc_v -0.867 eV
4s: Sx_c -3.463, dv -4.203, D 0.740 eV
4s: S_cG 0.283, S_cP -0.660 eV, Z 0.918
4s: S_cG/|Sx_c| by shell 2p 0.021, 3s 0.172, 3p 0.083, 3d 0.072
4s: E_AE -20.126, E_val -20.460, diff 0.334, formula 0.334 eV
4p: eps -9.283, Sx_v-vxc[nv] 4.186, Sc_v -0.881 eV
4p: Sx_c -1.982, dv -2.376, D 0.394 eV
4p: S_cG 0.192, S_cP -0.271 eV, Z 0.930
4p: S_cG/|Sx_c| by shell 2p 0.036, 3s 0.075, 3p 0.141, 3d 0.099
4p: E_AE -5.687, E_val -5.979, diff 0.292, formula 0.293 eV
QP 4s-4p gap: AE 14.440, valence only 14.481, diff -0.041 eV
Pi(4p)-Pi(4s) = 0.005 eV
main: D(4p)-D(4s) = -0.347 eV = -5.567e-20 J
gap diff in this basis (sign not converged) = -0.041 eV = -6.637e-21 J
verified
```
